# Wurtzite valence levels and edge polarization in Hopfield's quasicubic model

## Problem

In a wurtzite crystal the upper valence states at $\mathbf k=0$ are p-like. Take $z$ along the hexagonal $c$ axis and let $X,Y,Z$ be the three p-like orbitals. Hopfield's quasicubic model describes them by

$$
H = D\,L_z^2+\frac S3\,\mathbf L\cdot\boldsymbol\sigma ,\qquad S>0 .
$$

Here $\mathbf L$ is the orbital angular momentum for $l=1$ in units of $\hbar$, and $\boldsymbol\sigma$ are the Pauli matrices. Since $L_z^2$ is 1 for $X,Y$ and 0 for $Z$, the crystal-field energy $D$ is the height of $X,Y$ above $Z$ without spin-orbit coupling. The orbital $Z$ then marks the zero of energy.

The conduction state is s-like, with one momentum matrix element $P$ for all directions. The transitions A, B and C start from the three valence doublets, counted from the highest downwards, so A has the lowest transition energy.

1. Find the three valence energies.
2. Find the strength of each transition for light polarized parallel and perpendicular to $c$.
3. The lowest transition is seen mainly with $\mathbf E\perp c$ in GaN and mainly with $\mathbf E\parallel c$ in AlN. Given that $D>0$ in GaN and $D<0$ in AlN, explain the difference.

For numbers, use two model crystals with $S=20$ meV: crystal P with $D=+40$ meV and crystal N with $D=-200$ meV. These are round parameters, not data for the two nitrides; only their signs represent the materials.

## A tempting wrong solution

Write $|m,s\rangle$ for a state with $L_z=m$ and spin $s$. In $|1,\uparrow\rangle$ the orbital and spin moments are parallel, and the diagonal spin-orbit energy is $+S/3$. In $|1,\downarrow\rangle$ it is $-S/3$, and in $|0,\uparrow\rangle$ it is zero. Spin-orbit coupling therefore raises $|1,\uparrow\rangle$ the most, so this state, which belongs to the doublet called $\Gamma_9$, is the valence-band top and gives transition A.

Its orbital part contains $X$ and $Y$ but no $Z$. Light with $\mathbf E\parallel c$ cannot excite it to an s-like state, so A has $\mathbf E\perp c$. The sign of $D$ was never needed, so GaN and AlN should behave alike. The observed difference must then come from something outside the model, perhaps a momentum matrix element that depends on direction.

## Where the argument fails

The selection rule for $\Gamma_9$ is correct. The fault is the step from "raised most by spin-orbit coupling" to "highest in energy". The order of the levels depends on the whole Hamiltonian, and the argument compared only one of its two terms. The full diagonal energies are

$$
\langle1,\uparrow|H|1,\uparrow\rangle=D+\frac S3,\qquad
\langle0,\uparrow|H|0,\uparrow\rangle=0 .
$$

In crystal N the first is $-200+20/3=-193.3$ meV, far below the second. The highest eigenvalue of a Hermitian matrix cannot lie below any of its diagonal elements, so some level lies at or above zero. It is not $\Gamma_9$.

A direction-dependent matrix element cannot repair the conclusion either. It would rescale the strength for $\mathbf E\parallel c$, which is zero for $\Gamma_9$, and zero stays zero.

## Right solution: the energies

**The two terms.** For $l=1$ and spin $1/2$, with $\mathbf J=\mathbf L+\boldsymbol\sigma/2$,

$$
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-l(l+1)-\tfrac34=
\begin{cases}1,& j=3/2\\ -2,& j=1/2.\end{cases}
$$

At $D=0$ the levels are $S/3$ and $-2S/3$. Their separation is $S$, which fixes the factor $1/3$ in $H$. The model is called quasicubic because this is the p triplet of a cubic crystal, with isotropic spin-orbit coupling, to which an axial field along [111] has been added.

**The blocks.** Define $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$, so that $\sigma_-|\uparrow\rangle=|\downarrow\rangle$. Multiplying out gives

$$
\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .
$$

Every term conserves $J_z=L_z+\sigma_z/2$. The state $|1,\uparrow\rangle$ is the only one with $J_z=3/2$, so it is an eigenstate:

$$
E_9=D+\frac S3 .
$$

Two states have $J_z=1/2$, namely $|1,\downarrow\rangle$ and $|0,\uparrow\rangle$. Because $L_+|0\rangle=\sqrt2\,|1\rangle$, they are coupled by $\sqrt2\,S/3$. In this order their block is

$$
\begin{pmatrix}\delta&\sqrt2\,S/3\\ \sqrt2\,S/3&0\end{pmatrix},
\qquad \delta=D-\frac S3 .
$$

Time reversal supplies partners of equal energy with $J_z=-3/2$ and $-1/2$. This makes one $\Gamma_9$ doublet and two $\Gamma_7$ doublets.

**The eigenvalues.** The characteristic equation $E(E-\delta)-2S^2/9=0$ has the roots

$$
E_{7\pm}=\frac{\delta\pm R}{2},\qquad R^2=\delta^2+\frac{8S^2}{9}.
$$

Inserting $\delta$ gives a second form of the root:

$$
R^2=D^2-\frac{2DS}{3}+\frac{S^2}{9}+\frac{8S^2}{9}
=(D+S)^2-\frac{8DS}{3}.
$$

**The composition.** Write a $\Gamma_7$ state as $a|1,\downarrow\rangle+b|0,\uparrow\rangle$ with $a^2+b^2=1$. In the block, with the coupling held fixed, $\delta$ multiplies only the projector on $|1,\downarrow\rangle$. The derivative of an eigenvalue with respect to a parameter is the expectation value of the derivative of the matrix, so

$$
a_\pm^2=\frac{\partial E_{7\pm}}{\partial\delta}
=\frac12\left(1\pm\frac{\delta}{R}\right),\qquad b_\pm^2=1-a_\pm^2 .
$$

## Right solution: the strengths

For an s function and p functions, reflection symmetry removes every $\langle s|p_i|X_j\rangle$ with $i\ne j$. The model takes the three remaining elements as equal, so up to a common phase $\langle s|p_i|X_j\rangle=P\delta_{ij}$. Define the strength for polarization $\mathbf e$ as

$$
f_{\mathbf e}=\frac{1}{P^2}\sum_{\text{conduction spin}}|\langle s|\mathbf e\cdot\mathbf p|v\rangle|^2,
$$

averaged over the two states of a valence doublet. Both partners contribute equally, so one of them suffices.

With $|1\rangle=-(X+iY)/\sqrt2$ and $|0\rangle=Z$, the element of $p_x$ with $|1\rangle$ has modulus $P/\sqrt2$, and that of $p_z$ with $|0\rangle$ has modulus $P$. The momentum operator does not change spin. Hence

$$
\Gamma_9:\quad f_\perp=\tfrac12,\quad f_\parallel=0;
\qquad
\Gamma_{7\pm}:\quad f_\perp=\tfrac12a_\pm^2,\quad f_\parallel=1-a_\pm^2 .
$$

Each doublet obeys $2f_\perp+f_\parallel=1$, because there are two perpendicular directions and one parallel direction. Since $a_+^2+a_-^2=1$, the three doublets together give

$$
\sum f_\perp=\tfrac12+\tfrac12=1,\qquad \sum f_\parallel=2-1=1 .
$$

With a single $P$, the crystal field and the spin-orbit coupling redistribute strength among A, B and C, but they do not make the total anisotropic. In a real wurtzite crystal symmetry allows different elements $P_\perp$ and $P_\parallel$, and the two totals then stand in the ratio $P_\perp^2:P_\parallel^2$.

## Right solution: the order of the levels

Measure the $\Gamma_7$ levels from $\Gamma_9$:

$$
d_\pm=E_9-E_{7\pm}=\frac{D+S\mp R}{2}.
$$

The sum and product are

$$
d_++d_-=D+S,\qquad
d_+d_-=\frac{(D+S)^2-R^2}{4}=\frac{2DS}{3}.
$$

Also $d_->d_+$, because $R>0$. Two cases follow.

- For $D>0$, the product and the sum are both positive, so both distances are positive. The order from the top is $\Gamma_9,\Gamma_{7+},\Gamma_{7-}$.
- For $D<0$, the product is negative, so $d_+<0<d_-$. The order is $\Gamma_{7+},\Gamma_9,\Gamma_{7-}$.

In the first case A has $f_\parallel=0$. In the second, the composition of $\Gamma_{7+}$ decides. The ratio $\delta/R$ increases with $\delta$, since its derivative is $8S^2/(9R^3)>0$. At $D=0$ one has $\delta=-S/3$ and $R=S$, hence $a_+^2=1/3$. For negative $D$ it is smaller, so transition A obeys

$$
f_\perp<\tfrac16,\qquad f_\parallel>\tfrac23\qquad(D<0).
$$

This answers the third question within the model. In GaN, $X$ and $Y$ lie above $Z$, and the top doublet is $\Gamma_9$, which contains only $X$ and $Y$. In AlN, $Z$ lies above $X$ and $Y$, and the top doublet is the mainly $Z$-like $\Gamma_{7+}$. The reversal is a crossing of two levels with different polarization. The sign of $D$ is an input here; the model does not predict it from the crystal structure.

## Numbers for the two crystals

In crystal P, $\delta=40-20/3=33.333$ meV and the coupling is $\sqrt2\times20/3=9.428$ meV. Thus

$$
R=\sqrt{33.333^2+4\times9.428^2}=38.297\ \text{meV},
$$

and the levels are

$$
E_{7\pm}=\frac{33.333\pm38.297}{2}=35.8,\ -2.5\ \text{meV},\qquad
E_9=40+\frac{20}{3}=46.7\ \text{meV}.
$$

The larger weight is $a_+^2=\tfrac12(1+33.333/38.297)=0.935$.

In crystal N, $\delta=-206.667$ meV with the same coupling, so $R=207.525$ meV. The levels are

$$
E_{7\pm}=\frac{-206.667\pm207.525}{2}=0.4,\ -207.1\ \text{meV},\qquad E_9=-193.3\ \text{meV}.
$$

Here $a_+^2=\tfrac12(1-206.667/207.525)=0.002$.

| Crystal, line | Doublet | Above A (meV) | $f_\perp$ | $f_\parallel$ |
|---|---|---:|---:|---:|
| P, A | $\Gamma_9$ | 0 | 0.500 | 0 |
| P, B | $\Gamma_{7+}$ | 10.9 | 0.468 | 0.065 |
| P, C | $\Gamma_{7-}$ | 49.1 | 0.032 | 0.935 |
| N, A | $\Gamma_{7+}$ | 0 | 0.001 | 0.998 |
| N, B | $\Gamma_9$ | 193.8 | 0.500 | 0 |
| N, C | $\Gamma_{7-}$ | 207.5 | 0.499 | 0.002 |

The wrong solution would have called $\Gamma_9$ the A level in crystal N as well. "B" would then have lain 193.8 meV below the supposedly lowest transition.

The direction of propagation matters too. Light travelling along $c$ has its field perpendicular to $c$. In crystal P it excites A with strength 0.500. In crystal N it almost misses A and first meets a strong transition at B, 193.8 meV higher.

The numerical output gives further digits. The closed formulas were also tested against a diagonalization of all six states in cubic axes, with $c$ along [111], for both signs of $D$.

## Two limits

**Large negative crystal field.** For $D<0$ and $|D|\gg S$, the top state is $Z$ with a small admixture of $|1,\downarrow\rangle$. First-order perturbation theory gives the amplitude as the coupling divided by the energy difference:

$$
a_+\simeq\frac{\sqrt2\,S/3}{|D|+S/3},\qquad
f_\perp\simeq\frac{(S/3)^2}{(|D|+S/3)^2}.
$$

For crystal N this estimate is 0.00104, against 0.00103 from the diagonalization. The weak perpendicular strength of A is therefore due to spin-orbit mixing. It is small but not forbidden, unlike the parallel strength of $\Gamma_9$.

**Small crystal field.** For $|D|\ll S$, expanding the root gives $R\simeq S-D/3$, and so

$$
d_+\simeq\frac{D+S-S+D/3}{2}=\frac{2D}{3}.
$$

The two upper doublets approach each other. At $D=0$ their strengths add to $f_\perp=\tfrac12+\tfrac16=\tfrac23$ and $f_\parallel=0+\tfrac23=\tfrac23$, which is isotropic, as a cubic crystal requires. The abrupt change of edge polarization at $D=0$ thus concerns resolved levels. If the linewidth is much larger than $2|D|/3$, A and B merge and the polarization is largely lost.

## What spacings alone cannot tell

The sum and product of $d_+$ and $d_-$ do not change when $D$ and $S$ are exchanged. Given the two distances, $D$ and $S$ are the roots of

$$
t^2-(d_++d_-)\,t+\tfrac32\,d_+d_-=0 ,
$$

but the equation does not say which root is which. It also needs $d_\pm$ as signed distances from $\Gamma_9$, and the spacings A–B and A–C do not always show whether $\Gamma_9$ is A or B. If it is A, then $d_+$ is the A–B spacing and $d_-$ the A–C spacing. If it is B, then $d_+$ is minus the A–B spacing and $d_-$ the B–C spacing. The second reading makes the product negative, so it always gives real roots of opposite sign. The first gives real roots only if $(d_++d_-)^2\ge6\,d_+d_-$, that is, if the A–C spacing is at least $2+\sqrt3\approx3.73$ times the A–B spacing. The spacings of crystal P meet this condition and fit both orders. Those of crystal N do not, so they fit only the order with $\Gamma_9$ as B. The line with $f_\parallel=0$ identifies $\Gamma_9$, although for $|D|\gg S$ one $\Gamma_7$ line is almost as dark, such as C in crystal N with $f_\parallel=0.002$, and may be hard to tell from it in a measurement. Once it is identified and the roots have opposite signs, the assumption $S>0$ settles the matter. That assumption is not safe for every wurtzite crystal: a negative $S$ is the usual assignment for ZnO, and $D>0$ with $S<0$ also gives the order $\Gamma_7,\Gamma_9,\Gamma_7$. For the spacings of crystal P with $\Gamma_9$ as B, the roots are $42.2$ and $-14.8$ meV. Taking $D=-14.8$ meV gives A the strengths $f_\perp=0.103$, $f_\parallel=0.794$, while taking $S=-14.8$ meV gives $0.490$ and $0.021$. If the sign of $S$ is not known, the strengths must decide. If both are positive, the strengths are needed. A crystal with $D=20$ meV and $S=40$ meV has the same spacings as crystal P, 10.9 and 49.1 meV. Its B transition, however, has $f_\perp=0.294$ and $f_\parallel=0.413$, instead of 0.468 and 0.065.

## How far the result can be trusted

The rule $f_\parallel=0$ for $\Gamma_9$ rests on symmetry and not on the quasicubic approximation. A sixfold rotation about $c$ multiplies a state by $e^{-i\pi J_z/3}$. In wurtzite the rotation is combined with a translation along $c$, which adds no phase for the band-edge states considered here. The phases are $\mp i$ for $\Gamma_9$ and $e^{\mp i\pi/6}$ for the s-like conduction doublet. Since $p_z$ is unchanged by the operation, its matrix element between states of different phase must vanish.

The ordering rule is less general. Let the spin-orbit constant be $\lambda_\parallel>0$ for $L_z\sigma_z$ and $\lambda_\perp$ for the transverse part. Then $E_9=D+\lambda_\parallel$, and $\Gamma_9$ is highest when $E_9$ minus the $\Gamma_7$ block is positive definite:

$$
\begin{pmatrix}2\lambda_\parallel&-\sqrt2\,\lambda_\perp\\-\sqrt2\,\lambda_\perp&D+\lambda_\parallel\end{pmatrix}>0 .
$$

The first diagonal element is positive, so the condition is a positive determinant, $2\lambda_\parallel(D+\lambda_\parallel)-2\lambda_\perp^2>0$, or

$$
D>\frac{\lambda_\perp^2-\lambda_\parallel^2}{\lambda_\parallel}.
$$

With equal constants this reduces to $D>0$. With $\lambda_\parallel=6$ meV and $\lambda_\perp=7$ meV the threshold moves to 2.2 meV, so a small positive $D$ would still leave a $\Gamma_7$ doublet on top. A shift of this size is irrelevant for $D=-200$ meV, but it matters when $D$ is only a few meV.

Finally, the strengths $f$ are squared matrix elements at $\mathbf k=0$, not heights in an absorption spectrum. Those also depend on the densities of states and on the attraction between electron and hole. Electron-hole exchange, left out here as well, can shift and mix the lines when their spacing is small.

## Values computed for the example and the checks

```
Spin-orbit splitting S, both crystals: 20.0 meV
Crystal P: crystal field D = 40.0 meV
  block diagonal D - S/3 = 33.333 meV
  block coupling sqrt(2) S/3 = 9.428 meV
  root R = E7+ - E7- = 38.297 meV
  E9 - E7+ = 10.851 meV, E9 - E7- = 49.149 meV
  A (G9): E = 46.667 meV, transition above A = 0.000 meV
    f_perp = 0.50000, f_par = 0.00000 (units P^2)
  B (G7): E = 35.815 meV, transition above A = 10.851 meV
    f_perp = 0.46760, f_par = 0.06481 (units P^2)
  C (G7): E = -2.482 meV, transition above A = 49.149 meV
    f_perp = 0.03240, f_par = 0.93519 (units P^2)
  A polarization (perp-par)/(perp+par) = 1.00000
Crystal N: crystal field D = -200.0 meV
  block diagonal D - S/3 = -206.667 meV
  block coupling sqrt(2) S/3 = 9.428 meV
  root R = E7+ - E7- = 207.525 meV
  E9 - E7+ = -193.763 meV, E9 - E7- = 13.763 meV
  A (G7): E = 0.429 meV, transition above A = 0.000 meV
    f_perp = 0.00103, f_par = 0.99793 (units P^2)
  B (G9): E = -193.333 meV, transition above A = 193.763 meV
    f_perp = 0.50000, f_par = 0.00000 (units P^2)
  C (G7): E = -207.096 meV, transition above A = 207.525 meV
    f_perp = 0.49897, f_par = 0.00207 (units P^2)
  A polarization (perp-par)/(perp+par) = -0.99793
Crystal N, A: weak-mixing estimate of f_perp = 0.001041 P^2
Crystal N, A: diagonalized f_perp = 0.001034 P^2
Crystal N, A: ratio f_par/f_perp = 965
Crystal P with D and S exchanged: D = 20.0 meV, S = 40.0 meV
  A: transition above A = 0.000 meV, f_perp = 0.50000, f_par = 0.00000 P^2
  B: transition above A = 10.851 meV, f_perp = 0.29352, f_par = 0.41296 P^2
  C: transition above A = 49.149 meV, f_perp = 0.20648, f_par = 0.58704 P^2
Unequal constants: lam_par = 6.0 meV, lam_perp = 7.0 meV
  G9 is highest only for D above 2.167 meV
  top f_par at 0.05 meV below threshold = 0.596 P^2
Cubic limit D = 0: upper four states f_perp = 0.6667, f_par = 0.6667 P^2
Small-field slope (E9 - E7+)/D at D = 0.01 meV: 0.6666
```
